**Polarization catastrophe in many-body dispersion: neutral Hirshfeld scaling, fractional ions and eigenvalue remapping on NaCl blocks**

For coupled dipole oscillators with polarizabilities α, frequencies ω and damped dipole tensor T, the MBD matrix C (eigenvalues λ) has a negative eigenvalue exactly when X(u) = √α(iu) T √α(iu) (eigenvalues x) has x(0) < −1; units are Ry and bohr. The program computes Na, Na⁺, Cl, Cl⁻ and NaCl at HF/TDHF/def2-TZVPD, derives neutral-reference Hirshfeld (H, volume ratio v) and fractional-ion (FI, charge q) parameters, and applies them to rock-salt blocks whose density is modelled as superposed fractional ions. It asserts TDHF against finite-field α, the dipole tensors against numerical Hessians, equal counts of λ < 0 and x(0) < −1, the mode sum against the frequency integral, the pairwise limit, and the rock-salt needle formula (independent of a scalar damping factor f(R)) x = −(4π/3)(1−3N)(α₊+α₋)/Ω (N the depolarization factor, Ω the volume per formula unit) against direct lattice sums. It also asserts the small-x series and deep asymptote of the remap x̃ = −erf(√π x⁴/2)^(1/4), the tenth- and ninth-order energy shifts with and without the −x̃ term, and that the FI sum of α lies closer to the molecular value than the H sum. The output shows a stable diatomic and 2×2×2 block, a first instability at 3×3×2 (x_min = −1.28, three negative λ) with H, and x_min between −0.22 and −0.34 with FI. In the 3×3×2 block the remapped H energy is −0.0472 Ry per NaCl against −0.0056 Ry for FI, which remapping shifts by 1.5·10⁻⁹ Ry. Static rsSCS screening leaves the H blocks 3×3×2 and 4×4×2 unstable and gives a negative polarizability in 4×4×4; the model density overestimates v(Na) in the monomer (0.497 against 0.365), so the threshold size is model-dependent.

## Program and output

```python
# Negative eigenvalues in many-body dispersion (MBD), fractional ions (FI), eigenvalue remapping.
# Rydberg atomic units: energy, frequency in Ry; length in bohr; polarizability in bohr^3.
# Oscillators al(iu)=al/(1+u^2/om^2), T=f(1-3nn)/R^3 (Fermi damping f),
# C=om^2+om sqrt(al) T sqrt(al) om (eigenvalues lam), X(u)=sqrt(al(iu)) T sqrt(al(iu)) (eigenvalues x).
# Tested: E=sum sqrt(lam)/2-3/2 sum om=(1/2pi) int sum ln(1+x) du; lam<0 iff x(0)<-1;
# rock-salt needle mode x=-(4pi/3)(1-3N)(al+ + al-)/Omega independent of a scalar damping factor f(R);
# neutral-reference Hirshfeld scaling (H, volume ratio v) overestimates al far more than FI mixing
# (1-q) neutral + q ion does; remap xt=-erf(sqrt(pi) x^4/2)^(1/4) for x<0 with
# energy density ln(1+xt)-xt is finite and shifts stable modes by pi x^10/(48(1+x)).
import numpy as np
import mpmath as mp
from scipy.special import erf, erfc
from scipy.interpolate import CubicSpline
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, lib

scf.hf.MUTE_CHKFILE = True
lib.num_threads(1)
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
BASIS, R_MOL, D_NN, BETA, R0 = 'def2-tzvpd', 4.5, 5.3, 0.83, 3.7
leg = np.polynomial.legendre.leggauss
eig = np.linalg.eigvalsh

def solve(mol, method, gtol, dm0=None, field=None, eri=None):
    mf = method(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-9, gtol, 150
    if field is not None:
        h = mf.get_hcore() + np.einsum('x,xpq->pq', field, mol.intor('int1e_r'))
        mf.get_hcore = lambda *a: h
        mf._eri = eri
    mf.kernel(dm0)
    assert mf.converged
    return mf

def total_dm(mf):
    dm = np.asarray(mf.make_rdm1())
    return dm if dm.ndim == 2 else dm[0] + dm[1]

def finite_field_alpha(mf, method, axis, F):
    r = mf.mol.intor('int1e_r')[axis]
    mu = [-np.sum(r*total_dm(solve(mf.mol, method, 1e-7, mf.make_rdm1(), s*F*np.eye(3)[axis], mf._eri)))
          for s in (1, -1)]
    return (mu[0] - mu[1])/(2*F)

def tdhf_spectrum(mf):
    # odd-parity block; returns strengths and frequencies with al(iu)=sum F/(W^2+u^2) in Ry units
    mol = mf.mol
    eri, S, r, loc = mol.intor('int2e'), mol.intor('int1e_ovlp'), mol.intor('int1e_r'), mol.ao_loc_nr()
    par = np.concatenate([[(-1.0)**mol.bas_angular(b)]*(loc[b+1] - loc[b]) for b in range(mol.nbas)])
    t4 = lambda a, b, c, d: np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, a, b, c, d, optimize=True)
    O, V, de, msk, dip = [], [], [], [], []
    for s in (0, 1):
        Cm, e, occ = mf.mo_coeff[s], mf.mo_energy[s], mf.mo_occ[s] > 0
        p = np.einsum('pi,pq,qi->i', Cm, S*par, Cm)
        assert np.all(abs(p) > 0.999)
        O.append(Cm[:, occ]); V.append(Cm[:, ~occ])
        m = (p[occ][:, None]*p[~occ][None] < 0).ravel()
        msk.append(m)
        de.append((e[~occ][None] - e[occ][:, None]).ravel()[m])
        dip.append(np.einsum('xpq,pi,qa->xia', r, O[s], V[s]).reshape(3, -1)[:, m])
    P, M = [[0, 0], [0, 0]], [[0, 0], [0, 0]]
    for s in (0, 1):
        for t in (0, 1):
            J = t4(O[s], V[s], O[t], V[t])
            p, m = 2*J, 0*J
            if s == t:
                K1, K2 = t4(O[s], O[s], V[s], V[s]).transpose(0, 2, 1, 3), J.transpose(0, 3, 2, 1)
                p, m = p - K1 - K2, m - K1 + K2
            cut = lambda A: A.reshape(msk[s].size, msk[t].size)[np.ix_(msk[s], msk[t])]
            P[s][t], M[s][t] = cut(p), cut(m)
    D = np.diag(np.concatenate(de))
    P, M = np.block(P) + D, np.block(M) + D
    w, U = np.linalg.eigh(M)
    assert w.min() > 0
    Mh = (U*np.sqrt(w)) @ U.T
    W2, Z = np.linalg.eigh(Mh @ P @ Mh)
    assert W2.min() > 0
    F = 2*np.mean((np.hstack(dip) @ Mh @ Z)**2, axis=0)
    return 4*F, 2*np.sqrt(W2)

def sphere(nt):
    c, w = leg(nt)
    ph = (np.arange(2*nt) + 0.3)*np.pi/nt
    s = np.sqrt(1 - c*c)
    n = np.stack([np.outer(s, np.cos(ph)), np.outer(s, np.sin(ph)), np.outer(c, ph*0 + 1)], -1).reshape(-1, 3)
    return n, np.repeat(w, 2*nt)/(4*nt)

def alpha_c6(F, W):
    return np.sum(F/W**2), 1.5*np.sum(np.outer(F/W, F/W)/(W[:, None] + W[None]))

def ugrid(n, scale=0.3):
    t, w = leg(n)
    return scale*(1 + t)/(1 - t), w*2*scale/(1 - t)**2

print(f"inputs: HF/{BASIS}, R(NaCl)={R_MOL} bohr, d={D_NN} bohr, beta={BETA}, R0={R0} bohr")
lnr = np.linspace(np.log(1e-5), np.log(66.0), 600)
rr, hl = np.exp(lnr), lnr[1] - lnr[0]
n6, w6 = sphere(6)
spec_F, rho, r3, al0 = {}, {}, {}, {}
for name, el, ch, sp in [('Na', 'Na', 0, 1), ('Na+', 'Na', 1, 0), ('Cl', 'Cl', 0, 1), ('Cl-', 'Cl', -1, 0)]:
    mol = gto.M(atom=f'{el} 0 0 0', basis=BASIS, charge=ch, spin=sp, verbose=0)
    mf = solve(mol, scf.UHF, 1e-6 if name == 'Cl' else 1e-7)
    spec_F[name] = tdhf_spectrum(mf)
    a, c6 = alpha_c6(*spec_F[name])
    al0[name] = a
    ao = dft.numint.eval_ao(mol, (rr[:, None, None]*n6[None]).reshape(-1, 3))
    dens = np.sum((ao @ total_dm(mf))*ao, 1).reshape(rr.size, -1) @ w6 + 1e-250
    assert abs(4*np.pi*hl*np.sum(rr**3*dens) - mol.nelectron) < 1e-4
    r3[name] = 4*np.pi*hl*np.sum(rr**6*dens)
    rho[name] = (lambda sp_: lambda r: np.exp(sp_(np.log(np.clip(r, 1e-5, 66.0)))))(CubicSpline(lnr, np.log(dens)))
    u, w = ugrid(200, 1.0)
    F, W = spec_F[name]
    assert abs(3/np.pi*np.sum(w*((F/(W**2 + u[:, None]**2)).sum(1))**2)/c6 - 1) < 1e-4
    print(f"{name:4s} alpha={a:.3f} bohr^3  C6={c6:.2f} Ry bohr^6  omega={4*c6/(3*a*a):.4f} Ry  <r^3>={r3[name]:.2f} bohr^3")
    if name in ('Na', 'Cl-'):
        aff = finite_field_alpha(mf, scf.UHF, 2, 5e-4)
        assert abs(aff/a - 1) < 3e-3
        print(f"     finite-field alpha={aff:.3f} bohr^3")
print(f"ratios Na+/Na: alpha {al0['Na+']/al0['Na']:.5f}, <r^3> {r3['Na+']/r3['Na']:.4f}")
NEU, ION = ('Na', 'Cl'), ('Na+', 'Cl-')

def frac_ion(s, q):
    (F1, W1), (F2, W2) = spec_F[NEU[s]], spec_F[ION[s]]
    a, c6 = alpha_c6(np.r_[(1 - q)*F1, q*F2], np.r_[W1, W2])
    return a, 4*c6/(3*a*a)
radius = lambda al, sp: R0*np.cbrt(al/np.where(sp == 0, al0['Na'], al0['Cl']))
fermi = lambda r, S: 1/(1 + np.exp(-6*(r/S - 1)))

def tensor(pos, weight, sigma=None):
    N = len(pos)
    d = pos[:, None] - pos[None]
    r = np.linalg.norm(d, axis=-1) + np.eye(N)
    nn = d[..., :, None]*d[..., None, :]/r[..., None, None]**2
    T = np.eye(3) - 3*nn
    if sigma is not None:
        z = r/np.sqrt(sigma[:, None]**2 + sigma[None]**2)
        th = 2*z*np.exp(-z*z)/np.sqrt(np.pi)
        T = (erf(z) - th)[..., None, None]*T + (2*z*z*th)[..., None, None]*nn
    T = T*(weight(r)*(1 - np.eye(N))/r**3)[..., None, None]
    return T.transpose(0, 2, 1, 3).reshape(3*N, 3*N)
T_lr = lambda pos, Rv: tensor(pos, lambda r: fermi(r, BETA*(Rv[:, None] + Rv[None])))
def X(u, al, om, T):
    s = np.repeat(np.sqrt(al/(1 + (u/om)**2)), 3)
    return s[:, None]*T*s
def Cmat(al, om, T):
    s = np.repeat(om*np.sqrt(al), 3)
    return np.diag(np.repeat(om**2, 3)) + s[:, None]*T*s
def screen(pos, al, Rv):
    Ts = tensor(pos, lambda r: 1 - fermi(r, BETA*(Rv[:, None] + Rv[None])), np.cbrt(np.sqrt(2/np.pi)*al/3))
    B = np.linalg.inv(np.diag(np.repeat(1/al, 3)) + Ts).reshape(len(al), 3, len(al), 3).sum(2)
    return np.einsum('ixx->i', B)/3
def remap(x):
    z = np.sqrt(np.pi)/2*x**4
    xt = np.where(x < 0, -erf(z)**0.25, x)
    deep = x < -0.8
    ln = np.log1p(np.where(deep, 0.0, xt))
    ln[deep] = np.log(-np.expm1(0.25*np.log1p(-erfc(z[deep]))))
    return xt, ln

# dipole tensors against minus the numerical Hessian of the potentials
R, h, E3, sg = np.array([1.1, -0.7, 1.9]), 1e-3, np.eye(3), np.array([1.2, 0.9])
for sig, phi in [(None, lambda v: 1/np.linalg.norm(v)),
                 (sg, lambda v: erf(np.linalg.norm(v)/np.hypot(*sg))/np.linalg.norm(v))]:
    H = np.array([[(phi(R+h*(a+b)) - phi(R+h*(a-b)) - phi(R-h*(a-b)) + phi(R-h*(a+b)))/(4*h*h)
                   for b in E3] for a in E3])
    assert abs(tensor(np.array([R, 0*R]), lambda r: 1 + 0*r, sig)[:3, 3:] + H).max() < 1e-6

# unstable model dimer: integral of ln|det| equals the sum over the stable modes only
g, one = 0.7, np.ones(2)
Tg = tensor(np.array([[0, 0, 0], [0, 0, g**(-1/3)]]), lambda r: 1 + 0*r)
kap = np.sqrt(2*g - 1)
fi = lambda u: np.linalg.slogdet(np.eye(6) + X(u, one, one, Tg))[1]/(2*np.pi)
Eq = sum(quad(fi, a, b, limit=200)[0] for a, b in [(0, kap), (kap, 5), (5, np.inf)])
Ea = 0.5*(np.sqrt(1 + 2*g) + 2*np.sqrt(1 + g) + 2*np.sqrt(1 - g)) - 3
assert abs(Eq - Ea) < 1e-6
print(f"model dimer alpha/R^3={g}, omega=1 Ry: kappa={kap:.4f} Ry, Re E={Ea:.6f} Ry, ln|det| integral={Eq:.6f} Ry")

# remapping function
mp.mp.dps = 200
rm = lambda x: -mp.erf(mp.sqrt(mp.pi)/2*x**4)**mp.mpf('0.25')
x0 = mp.mpf('-0.1')
assert abs((rm(x0)/x0 - 1)/x0**8/(-mp.pi/48) - 1) < 1e-6
z2 = mp.sqrt(mp.pi)/2*16
ln2, as2 = mp.log(1 + rm(mp.mpf(-2))), -z2**2 - mp.log(4*mp.sqrt(mp.pi)*z2)
assert abs(ln2 - as2) < 0.01
xs = np.linspace(-2, 1, 601)
xt, ln = remap(xs)
assert np.all(np.diff(ln) > 0) and np.all(np.isfinite(ln)) and abs(ln[0] - float(ln2)) < 1e-8
for xv in (-0.5, -1.0, -1.3):
    a, b = remap(np.array([xv]))
    print(f"remap x={xv}: xt={a[0]:.6f}, ln(1+xt)={b[0]:.4f}")
print(f"remap x=-2: ln(1+xt)={float(ln2):.3f}, asymptote={float(as2):.3f}")

# NaCl molecule
mol = gto.M(atom=f'Na 0 0 0; Cl 0 0 {R_MOL}', unit='Bohr', basis=BASIS, verbose=0)
mf = solve(mol, scf.RHF, 1e-7)
a_mol = (2*finite_field_alpha(mf, scf.RHF, 0, 1e-3) + finite_field_alpha(mf, scf.RHF, 2, 1e-3))/3
gr = dft.gen_grid.Grids(mol); gr.level = 3; gr.build()
ao = dft.numint.eval_ao(mol, gr.coords)
wr = gr.weights*np.sum((ao @ total_dm(mf))*ao, 1)
assert abs(wr.sum() - 28) < 1e-3
posm = mol.atom_coords()
dist = [np.linalg.norm(gr.coords - p, axis=1) for p in posm]
neu, ion = [rho[NEU[s]](dist[s]) for s in (0, 1)], [rho[ION[s]](dist[s]) for s in (0, 1)]
def partition(q, wdens):
    ref = [(1 - q)*neu[s] + q*ion[s] for s in (0, 1)]
    sh = [wdens*ref[s]/(ref[0] + ref[1]) for s in (0, 1)]
    v = [np.sum(sh[s]*dist[s]**3)/((1 - q)*r3[NEU[s]] + q*r3[ION[s]]) for s in (0, 1)]
    return 11 - sh[0].sum(), np.array(v)
qH, vH = partition(0.0, wr)
q = qH
for it in range(3000):
    qn = min(partition(q, wr)[0], 1.0)
    done, q = abs(qn - q) < 1e-8, qn
    if done:
        break
assert done and 0.8 < q <= 1.0 and qH < q
vI = partition(q, wr)[1]
neu_par, fi_par = np.array([frac_ion(s, 0.0) for s in (0, 1)]), np.array([frac_ion(s, q) for s in (0, 1)])
aH, aI = vH*neu_par[:, 0], vI*fi_par[:, 0]
print(f"NaCl H : q={qH:.3f} e, v(Na)={vH[0]:.3f}, v(Cl)={vH[1]:.3f}, alpha={aH[0]:.2f}+{aH[1]:.2f}={aH.sum():.2f} bohr^3")
print(f"NaCl FI: q={q:.3f} e, v(Na)={vI[0]:.3f}, v(Cl)={vI[1]:.3f}, alpha={aI[0]:.2f}+{aI[1]:.2f}={aI.sum():.2f} bohr^3")
print(f"NaCl finite-field mean alpha={a_mol:.2f} bohr^3")
assert aH.sum() > 1.5*a_mol and abs(aI.sum() - a_mol) < abs(aH.sum() - a_mol)
Rv = radius(aH, np.array([0, 1]))
fm = fermi(R_MOL, BETA*Rv.sum())
xm = eig(X(0, aH, one, T_lr(posm, Rv))).min()
assert abs(xm + 2*fm*np.sqrt(aH.prod())/R_MOL**3) < 1e-10 and xm > -1
print(f"NaCl H : f={fm:.4f}, x_min={xm:.4f}")
print(f"FI references at q: Na alpha={fi_par[0,0]:.2f} bohr^3 omega={fi_par[0,1]:.4f} Ry; "
      f"Cl alpha={fi_par[1,0]:.2f} bohr^3 omega={fi_par[1,1]:.4f} Ry")

# Hirshfeld volume ratio for superposed integer ions, one-centre quadrature
HT = 0.02
rt = np.arange(0, 65, HT)
tab = [[rho[k[s]](rt) for k in (NEU, ION)] for s in (0, 1)]
tq, wq = leg(28)
rq, (n12, w12) = 9*(1 + tq), sphere(12)
pts = (rq[:, None, None]*n12[None]).reshape(-1, 3)
def v_ionic(i, pos, sp):
    pro, io = 0.0, 0.0
    for p, s in zip(pos - pos[i], sp):
        t = np.minimum(np.sqrt(((pts - p)**2).sum(1))/HT, rt.size - 1.001)
        k = t.astype(int); t = t - k
        pro = pro + tab[s][0][k]*(1 - t) + tab[s][0][k+1]*t
        io = io + tab[s][1][k]*(1 - t) + tab[s][1][k+1]*t
    wt = np.outer(wq*rq**5*rho[NEU[sp[i]]](rq), w12).ravel()
    return np.sum(wt*io/pro)/wt.sum()
v_mod = np.array([1 - q + q*v_ionic(i, posm, [0, 1]) for i in (0, 1)])
v_bec = partition(0.0, gr.weights*((1 - q)*(neu[0] + neu[1]) + q*(ion[0] + ion[1])))[1]
assert np.all(abs(v_mod/v_bec - 1) < 0.02) and abs(v_mod[0] - vH[0]) < 0.2
print(f"NaCl model density: v(Na)={v_mod[0]:.3f} (two-centre grid {v_bec[0]:.3f}), v(Cl)={v_mod[1]:.3f}")

# bulk rock salt
ii = np.mgrid[-6:7, -6:7, -6:7].reshape(3, -1).T
ii = ii[np.argsort((ii**2).sum(1), kind='stable')]
ii = ii[np.linalg.norm(ii, axis=1)*D_NN < 27]
vb1 = np.array([v_ionic(0, ii*D_NN, (ii.sum(1) + s) % 2) for s in (0, 1)])
vb = 1 - q + q*vb1
assert vb[0] > v_mod[0]
Om, m, L = 2*D_NN**3, 10, 200
jj = np.mgrid[-m:m+1, -m:m+1, -L:L+1].reshape(3, -1).T
jj = jj[(jj**2).sum(1) > 0]
rj, odd = np.linalg.norm(jj, axis=1)*D_NN, jj.sum(1) % 2
tzz = (1 - 3*(jj[:, 2]*D_NN/rj)**2)/rj**3
Nd = 2/np.pi*np.arctan((m + .5)**2/((L + .5)*np.sqrt(2*(m + .5)**2 + (L + .5)**2)))
def needle(al, beta):
    Rv = radius(al, np.array([0, 1]))
    return eig(np.array([[np.sqrt(al[a]*al[b])*np.sum((tzz*fermi(rj, beta*(Rv[a] + Rv[b])))[odd == (a + b) % 2])
                          for b in (0, 1)] for a in (0, 1)])).min()
cm = lambda al: -4*np.pi/3*np.sum(al)/Om
ab = vb*neu_par[:, 0]
for beta in (BETA, 1.2):
    assert abs(needle(ab, beta)/(cm(ab)*(1 - 3*Nd)) - 1) < 1e-3
s0, s1 = al0['Na'] + al0['Cl'], al0['Na+'] + al0['Cl-']
qb = (s0 - 3*Om/(4*np.pi))/(s0 - s1)
assert abs(needle(np.array([frac_ion(s, qb)[0] for s in (0, 1)]), BETA) + 1 - 3*Nd) < 1e-3
assert cm(ab) < -1 and cm(vb1*neu_par[:, 0]) < -1 and cm(fi_par[:, 0]) > -1
print(f"bulk: Omega={Om:.2f} bohr^3, critical alpha sum={3*Om/(4*np.pi):.2f} bohr^3, q*={qb:.3f} e")
print(f"bulk H: v(Na)={vb[0]:.3f}, v(Cl)={vb[1]:.3f}, alpha sum={ab.sum():.2f} bohr^3, x={cm(ab):.4f}")
print(f"bulk H with integer-ion density: v(Na)={vb1[0]:.3f}, x={cm(vb1*neu_par[:,0]):.4f}; FI: x={cm(fi_par[:,0]):.4f}")
print(f"needle N={Nd:.5f}: sum beta={BETA} {needle(ab,BETA):.4f}, beta=1.2 {needle(ab,1.2):.4f}, formula {cm(ab)*(1-3*Nd):.4f}")

# clusters
demo = None
for shape in [(2, 2, 2), (3, 3, 2), (4, 4, 2), (4, 4, 4), (6, 6, 4)]:
    if shape == (6, 6, 4) and demo is not None:
        break
    idx = np.indices(shape).reshape(3, -1).T
    pos, sp = idx*D_NN, idx.sum(1) % 2
    cache, v = {}, []
    for i in range(len(sp)):
        d2 = ((idx - idx[i])**2).sum(1)
        key = (sp[i], tuple(np.sort(d2[sp == 0])), tuple(np.sort(d2[sp == 1])))
        if key not in cache:
            cache[key] = 1 - q + q*v_ionic(i, pos, sp)
        v.append(cache[key])
    v = np.array(v)
    pH, pF = (v*neu_par[sp, 0], neu_par[sp, 1]), (fi_par[sp, 0], fi_par[sp, 1])
    res = []
    for al, om in (pH, pF):
        Rv = radius(al, sp)
        T = T_lr(pos, Rv)
        x, lam = eig(X(0, al, om, T)), eig(Cmat(al, om, T))
        assert np.sum(x < -1) == np.sum(lam < 0) and abs(x.sum()) < 1e-9
        res.append((T, x, lam, screen(pos, al, Rv), Rv))
    k = (sp == 0) & (res[0][3] > 0)
    xna = eig(X(0, res[0][3][k], 1.0, T_lr(pos[k], res[0][4][k]*np.cbrt(res[0][3][k]/pH[0][k])))).min()
    assert res[1][3].min() > 0
    xfs = eig(X(0, res[1][3], 1.0, T_lr(pos, res[1][4]*np.cbrt(res[1][3]/pF[0])))).min()
    assert res[1][1].min() > -0.8 and xfs > -1
    print(f"{shape}: v(Na) {v[sp==0].min():.3f}..{v[sp==0].max():.3f}; x_min H={res[0][1].min():.4f} "
          f"({np.sum(res[0][2]<0)} lam<0), FI={res[1][1].min():.4f}")
    print(f"   rsSCS: H min alpha={res[0][3].min():.2f} bohr^3, Na-block x_min={xna:.4f}; FI x_min={xfs:.4f}")
    if demo is None and res[0][1].min() < -1:
        demo = (shape, pos, sp, pH, pF, res)
assert demo is not None
shape, pos, sp, pH, pF, res = demo
nf = len(sp)//2
print(f"smallest unstable block {shape}, {nf} NaCl; margin 1/|x_min|={-1/res[0][1].min():.3f}; energies per NaCl:")
out = []
for lab, (al, om), (T, x, lam, _, Rv) in (('H', pH, res[0]), ('FI', pF, res[1])):
    u, w = ugrid(60)
    xs = np.array([eig(X(ui, al, om, T)) for ui in u])
    assert np.all(np.diff(xs.min(1)) > -1e-12) and xs.min() >= x.min() - 1e-12
    integ = lambda A: np.sum(w*A.sum(1))/(2*np.pi*nf)
    r = np.linalg.norm(pos[:, None] - pos[None], axis=-1) + np.eye(len(sp))
    c6 = 1.5*np.outer(al*om, al*om)/(om[:, None] + om[None])
    E2 = -0.5*np.sum((1 - np.eye(len(sp)))*fermi(r, BETA*(Rv[:, None] + Rv[None]))**2*c6/r**6)/nf
    assert abs(integ(-xs**2/2)/E2 - 1) < 1e-6
    Eh = (0.5*np.sqrt(lam[lam > 0]).sum() - 1.5*om.sum())/nf
    xt, ln = remap(xs)
    Er = integ(ln - xt)
    if lab == 'H':
        kap = np.sqrt(-lam.min())
        assert abs(eig(X(kap, al, om, T)).min() + 1) < 1e-8
        u2, w2 = ugrid(120)
        xt2, ln_2 = remap(np.array([eig(X(ui, al, om, T)) for ui in u2]))
        assert abs(np.sum(w2*(ln_2 - xt2).sum(1))/(2*np.pi*nf)/Er - 1) < 1e-4
        print(f" H : lam_min={lam.min():.6f} Ry^2, kappa={kap:.5f} Ry, Im E={0.5*np.sqrt(-lam[lam<0]).sum()/nf:.6f} Ry")
    else:
        Ex = integ(np.log1p(xs))
        assert abs(Ex/Eh - 1) < 1e-6
        xn = np.minimum(xs, 0)
        d10, d9 = integ(ln - xt - np.log1p(xs) + xs), integ(ln - np.log1p(xs))
        l10, l9 = integ(np.pi*xn**10/(48*(1 + xn))), integ(np.pi*abs(xn)**9/(48*(1 + xn)))
        assert abs(d10/l10 - 1) < 0.05 and abs(d9/l9 - 1) < 0.05 and d9 > d10
        print(f" FI: frequency integral E={Ex:.6f} Ry, lam_min={lam.min():.6f} Ry^2")
        print(f" FI: remap shift {d10:.3e} Ry (leading {l10:.3e}); without -xt {d9:.3e} Ry (leading {l9:.3e})")
    print(f" {lab:2s}: pairwise={E2:.6f} Ry, Re E(modes)={Eh:.6f} Ry, remapped={Er:.6f} Ry = {Er*RY_EV:.4f} eV")
    out.append(Er)
assert out[0] < 1.5*out[1] < 0
print(f" ratio remapped H / FI = {out[0]/out[1]:.2f}")
def margin(qq):
    al = np.array([frac_ion(s, qq)[0] for s in (0, 1)])[sp]
    return eig(X(0, al, 1.0, T_lr(pos, radius(al, sp)))).min() + 1
assert margin(0.0) < 0 < margin(q)
print(f" FI threshold in this block: q*={brentq(margin, 0.0, q, xtol=1e-5):.3f} e; x_min(q=0)={margin(0.0)-1:.4f}")
print("every check passed")
```

Output:

```
inputs: HF/def2-tzvpd, R(NaCl)=4.5 bohr, d=5.3 bohr, beta=0.83, R0=3.7 bohr
Na   alpha=191.643 bohr^3  C6=3976.97 Ry bohr^6  omega=0.1444 Ry  <r^3>=125.67 bohr^3
     finite-field alpha=191.592 bohr^3
Na+  alpha=0.864 bohr^3  C6=2.62 Ry bohr^6  omega=4.6853 Ry  <r^3>=7.87 bohr^3
Cl   alpha=14.203 bohr^3  C6=177.58 Ry bohr^6  omega=1.1737 Ry  <r^3>=65.18 bohr^3
Cl-  alpha=27.382 bohr^3  C6=482.62 Ry bohr^6  omega=0.8582 Ry  <r^3>=110.51 bohr^3
     finite-field alpha=27.383 bohr^3
ratios Na+/Na: alpha 0.00451, <r^3> 0.0626
model dimer alpha/R^3=0.7, omega=1 Ry: kappa=0.6325 Ry, Re E=-0.373840 Ry, ln|det| integral=-0.373840 Ry
remap x=-0.5: xt=-0.499872, ln(1+xt)=-0.6929
remap x=-1.0: xt=-0.942745, ln(1+xt)=-2.8602
remap x=-1.3: xt=-0.999914, ln(1+xt)=-9.3606
remap x=-2: ln(1+xt)=-205.675, asymptote=-205.672
NaCl H : q=0.623 e, v(Na)=0.365, v(Cl)=1.162, alpha=69.94+16.51=86.44 bohr^3
NaCl FI: q=0.963 e, v(Na)=0.828, v(Cl)=0.894, alpha=6.56+24.03=30.59 bohr^3
NaCl finite-field mean alpha=26.70 bohr^3
NaCl H : f=0.2647, x_min=-0.1974
FI references at q: Na alpha=7.92 bohr^3 omega=0.2232 Ry; Cl alpha=26.89 bohr^3 omega=0.8635 Ry
NaCl model density: v(Na)=0.497 (two-centre grid 0.497), v(Cl)=1.247
bulk: Omega=297.75 bohr^3, critical alpha sum=71.08 bohr^3, q*=0.759 e
bulk H: v(Na)=0.929, v(Cl)=0.977, alpha sum=191.93 bohr^3, x=-2.7001
bulk H with integer-ion density: v(Na)=0.926, x=-2.6926; FI: x=-0.4898
needle N=0.00174: sum beta=0.83 -2.6860, beta=1.2 -2.6860, formula -2.6860
(2, 2, 2): v(Na) 0.657..0.657; x_min H=-0.7896 (0 lam<0), FI=-0.2168
   rsSCS: H min alpha=8.95 bohr^3, Na-block x_min=-0.6615; FI x_min=-0.2161
(3, 3, 2): v(Na) 0.622..0.806; x_min H=-1.2811 (3 lam<0), FI=-0.2763
   rsSCS: H min alpha=1.93 bohr^3, Na-block x_min=-1.1124; FI x_min=-0.2758
(4, 4, 2): v(Na) 0.622..0.810; x_min H=-1.5151 (8 lam<0), FI=-0.3201
   rsSCS: H min alpha=1.91 bohr^3, Na-block x_min=-1.3098; FI x_min=-0.3193
(4, 4, 4): v(Na) 0.605..0.917; x_min H=-1.7766 (26 lam<0), FI=-0.3361
   rsSCS: H min alpha=-1.44 bohr^3, Na-block x_min=-1.4944; FI x_min=-0.3344
smallest unstable block (3, 3, 2), 9 NaCl; margin 1/|x_min|=0.781; energies per NaCl:
 H : lam_min=-0.006574 Ry^2, kappa=0.08108 Ry, Im E=0.011495 Ry
 H : pairwise=-0.033698 Ry, Re E(modes)=-0.038907 Ry, remapped=-0.047191 Ry = -0.6421 eV
 FI: frequency integral E=-0.005603 Ry, lam_min=0.044330 Ry^2
 FI: remap shift 1.462e-09 Ry (leading 1.462e-09); without -xt 6.141e-09 Ry (leading 6.141e-09)
 FI: pairwise=-0.005747 Ry, Re E(modes)=-0.005603 Ry, remapped=-0.005603 Ry = -0.0762 eV
 ratio remapped H / FI = 8.42
 FI threshold in this block: q*=0.494 e; x_min(q=0)=-1.5514
every check passed
```
